# Time-dependent density functional tight binding: transition charges, couplings and matrix-free solution

## 1. Two neighbouring gaps with different fates

A four-atom model chain has two lowest orbital gaps of 3.757 and 3.983 eV. The first reappears unchanged, to every printed digit, among both the singlet and the triplet excitation energies. The second appears in neither list: the lowest triplet lies at 3.538 eV, and the first singlet above 3.757 eV lies at 6.012 eV. The difference lies in a few numbers per orbital pair, the Mulliken transition charges.

The chain has atoms at 0, 1.35, 2.80 and 4.15 Å, each with one π orbital. Atom 4 also carries a lone-pair orbital with no overlap or Hamiltonian element to the π orbitals. The neutral atoms contribute 1, 1, 1 and 3 electrons, so three orbitals are doubly occupied. All parameters are round model values, listed in the numerical output.

**Conventions.** The ground state is closed-shell and converged, the orbitals are real, and the nuclei are fixed. Indices $i,j$ denote occupied and $a,b$ empty orbitals, with gaps $\Delta_{ia}=\varepsilon_a-\varepsilon_i>0$. Atomic orbitals $\chi_\mu$ have overlap $S$; those on one atom are orthonormal. Coefficient vectors obey $c_p^TSc_q=\delta_{pq}$. Charges count electrons, so $\Delta q_A=q_A-Z_A>0$ means an excess of electrons. We set $\hbar=1$.

## 2. From transition densities to transition charges

Linear-response density functional theory couples orbital pairs through their transition densities
$$\varphi_i\varphi_a=\sum_{\mu\nu}c_{\mu i}c_{\nu a}\chi_\mu\chi_\nu .$$
Mulliken's approximation replaces each product by densities on its two centres:
$$\chi_\mu\chi_\nu\approx\tfrac12S_{\mu\nu}\left(|\chi_\mu|^2+|\chi_\nu|^2\right).$$
Collecting the factor of each $|\chi_\mu|^2$, and replacing all $|\chi_\mu|^2$ on atom $A$ by one normalized spherical cloud $F_A$, gives $\varphi_i\varphi_a\approx\sum_Aq_A^{ia}F_A$ with
$$q_A^{ia}=\tfrac12\sum_{\mu\in A}\left[c_{\mu i}(Sc_a)_\mu+(Sc_i)_\mu c_{\mu a}\right].$$
Summing over atoms gives $\sum_Aq_A^{ia}=c_i^TSc_a=0$: a transition moves charge but creates none.

A four-index integral thus becomes a double sum over atoms. The price is already visible: two different orbitals on one atom have $S_{\mu\nu}=0$, so their product is discarded, although it is not zero in space.

## 3. Energy and Hamiltonian

Let $P^\sigma$ be the density matrix of spin $\sigma=\pm1$, with populations
$$q_A^\sigma=\tfrac12\sum_{\mu\in A}\left[(P^\sigma S)_{\mu\mu}+(SP^\sigma)_{\mu\mu}\right],$$
and let $q_A=q_A^\uparrow+q_A^\downarrow$, $m_A=q_A^\uparrow-q_A^\downarrow$. The model energy, apart from a constant at fixed nuclei, is
$$E=\sum_\sigma\mathrm{Tr}\,H^0P^\sigma+\tfrac12\sum_{AB}\Delta q_A\gamma_{AB}\Delta q_B+\tfrac12\sum_AW_Am_A^2 .$$
The magnetic term is on-site because the spin part of a semilocal kernel contains no long-range Coulomb interaction; its small intersite part is neglected.

Varying $P^\sigma$ gives
$$\delta E=\sum_\sigma\Big[\mathrm{Tr}\,H^0\delta P^\sigma+\sum_AV_A^\sigma\,\delta q_A^\sigma\Big],\qquad V_A^\sigma=\sum_B\gamma_{AB}\Delta q_B+\sigma W_Am_A .$$
In $\delta q_A^\sigma$ the element $\delta P^\sigma_{\mu\nu}$ has the factor $\tfrac12S_{\mu\nu}$ once if $\mu\in A$ and once more if $\nu\in A$. Hence, for $\mu\in A$ and $\nu\in B$,
$$H^\sigma_{\mu\nu}=H^0_{\mu\nu}+\tfrac12S_{\mu\nu}(V_A^\sigma+V_B^\sigma).$$

## 4. The constants $U$, $W$ and $\gamma$

For one atomic shell with populations $n_\uparrow,n_\downarrow$, expand the energy to second order about the unpolarized reference occupation in the changes of $n=n_\uparrow+n_\downarrow$ and $m=n_\uparrow-n_\downarrow$. The quadratic terms have coefficients $U/2$ and $W/2$, and spin-reversal symmetry forbids a mixed term. Since $\varepsilon_\sigma=\partial E/\partial n_\sigma$,
$$\frac{\partial\varepsilon_\uparrow}{\partial n_\uparrow}=U+W,\qquad\frac{\partial\varepsilon_\uparrow}{\partial n_\downarrow}=U-W .$$
Half the sum is $U$ and half the difference is $W$. For the carbon 2p shell (PBE, cc-pVTZ, spherical fractional occupations) this gives $U=10.51$ eV and $W=-0.620$ eV. Second differences of the total energy agree. This basis lacks diffuse functions and is not converged for $U$: aug-cc-pVTZ to aug-cc-pV5Z give $U=9.93$ eV, about 0.6 eV lower, and $W=-0.616$ eV. The negative sign expresses the preference for parallel spins. The model uses one $W$ per atom; shell-resolved constants would be a refinement.

For $\gamma$, take $F_A=\tau_A^3e^{-\tau_Ar}/8\pi$, with Fourier transform $\tau_A^4/(k^2+\tau_A^2)^2$. With $\kappa=e^2/4\pi\epsilon_0=14.40$ eV Å,
$$\gamma_{AB}=\frac{2\kappa}{\pi}\int_0^\infty dk\,\frac{\tau_A^4}{(k^2+\tau_A^2)^2}\frac{\tau_B^4}{(k^2+\tau_B^2)^2}\frac{\sin kR}{kR}.$$
On one atom $R=0$, and $\int_0^\infty dk\,(k^2+\tau^2)^{-4}=5\pi/(32\tau^7)$. Requiring $\gamma_{AA}=U_A$ gives $U_A=5\kappa\tau_A/16$, or $\tau_A=16U_A/5\kappa$. Exchange and correlation thus enter $\gamma$ through $U$.

**Equal exponents.** Write $z=k^2+\tau^2$. A finite geometric sum gives
$$\frac{\tau^8}{k^2z^4}=\frac1{k^2}-\frac1z-\frac{\tau^2}{z^2}-\frac{\tau^4}{z^3}-\frac{\tau^6}{z^4}.$$
The inverse transform of $4\pi/z$ is $e^{-\tau R}/R$. Each higher power follows from $I_{n+1}=-(2n\tau)^{-1}\partial I_n/\partial\tau$:
$$I_2=\frac{e^{-\tau R}}{2\tau},\quad I_3=\frac{e^{-\tau R}(1+\tau R)}{8\tau^3},\quad I_4=\frac{e^{-\tau R}(3+3\tau R+\tau^2R^2)}{48\tau^5}.$$
Adding the terms,
$$\frac{\gamma}{\kappa}=\frac1R-e^{-\tau R}\left(\frac1R+\frac{11\tau}{16}+\frac{3\tau^2R}{16}+\frac{\tau^3R^2}{48}\right).$$

**Unequal exponents** $a,b$. In $y=k^2$, the fraction $a^4b^4/[y(y+a^2)^2(y+b^2)^2]$ has a double pole at $y=-a^2$. With $g(y)=a^4b^4/[y(y+b^2)^2]$, the coefficients of $(y+a^2)^{-2}$ and $(y+a^2)^{-1}$ are
$$g(-a^2)=-\frac{a^2b^4}{(a^2-b^2)^2},\qquad g'(-a^2)=\frac{b^4(b^2-3a^2)}{(a^2-b^2)^3}.$$
The same inverse transforms give $\gamma/\kappa=1/R-s(a,b)-s(b,a)$, where
$$s(a,b)=e^{-aR}\left[\frac{ab^4}{2(a^2-b^2)^2}-\frac{b^4(b^2-3a^2)}{(a^2-b^2)^3R}\right].$$
At large distance $\gamma\to\kappa/R$. Moreover, for any real numbers $x_A$,
$$\sum_{AB}x_A\gamma_{AB}x_B=\frac{\kappa}{2\pi^2}\int\frac{d^3k}{k^2}\Big|\sum_Ax_A\tilde F_A(k)e^{i\mathbf k\cdot\mathbf R_A}\Big|^2\ge0,$$
where $\tilde F_A$ is the transform of $F_A$.

## 5. Linear response

The orbitals obey $iS\dot c=H^\sigma c$, so the density matrix obeys
$$i\dot P^\sigma=S^{-1}H^\sigma P^\sigma-P^\sigma H^\sigma S^{-1}.$$
Idempotency, $PSP=P$, restricts a first-order change to occupied–empty blocks. For its $e^{-i\omega t}$ component write
$$\delta P^\sigma=\sum_{ia}\left[X^\sigma_{ia}c_ac_i^T+Y^\sigma_{ia}c_ic_a^T\right].$$
Multiply the linearized equation by $c_a^TS$ on the left and $Sc_i$ on the right. Using $Hc_p=\varepsilon_pSc_p$, $PSc_i=c_i$ and $PSc_a=0$,
$$\omega X^\sigma_{ia}=\Delta_{ia}X^\sigma_{ia}+\delta H^\sigma_{ia}.$$
Exchanging the roles of $i$ and $a$ reverses the gap and the sign of the induced term:
$$-\omega Y^\sigma_{ia}=\Delta_{ia}Y^\sigma_{ia}+\delta H^\sigma_{ia}.$$
From the Hamiltonian of Section 3, $\delta H^\sigma_{ia}=\sum_Aq_A^{ia}\delta V_A^\sigma$. The matrices $c_ac_i^T$ and $c_ic_a^T$ have the same Mulliken charges, so
$$\delta q_B^\tau=\sum_{jb}q_B^{jb}(X+Y)^\tau_{jb},\qquad \delta V_A^\sigma=\sum_{B\tau}(\gamma_{AB}+\sigma\tau\,\delta_{AB}W_A)\,\delta q_B^\tau ,$$
where $\tau=\pm1$ is here a spin label.

**Spin adaptation.** For a singlet the two spin responses are equal. The sum over $\tau$ gives $(\gamma+W)+(\gamma-W)=2\gamma$. For the triplet component with zero spin projection they are opposite, and $(\gamma+W)-(\gamma-W)=2W$. Charge and spin therefore separate. Define
$$N_{ia,jb}=\sum_{AB}q_A^{ia}K_{AB}q_B^{jb},\qquad K=\gamma\ \text{(singlet)},\quad K_{AB}=\delta_{AB}W_A\ \text{(triplet)}.$$
For one spin, with $\Delta$ as a diagonal matrix,
$$\omega X=\Delta X+2N(X+Y),\qquad-\omega Y=\Delta Y+2N(X+Y).$$
Adding and subtracting,
$$\omega(X-Y)=(\Delta+4N)(X+Y),\qquad\omega(X+Y)=\Delta(X-Y).$$
One factor 2 in $4N$ comes from spin, the other from adding the $X$ and $Y$ equations. The second relation contains no $N$ because charges respond to $X+Y$ alone; nonlocal exchange would change this. Eliminating $X-Y$ gives $\omega^2(X+Y)=\Delta(\Delta+4N)(X+Y)$. Setting $X+Y=\Delta^{1/2}F$ makes the problem symmetric:
$$\Omega F=\omega^2F,\qquad\Omega=\Delta^2+4\Delta^{1/2}N\Delta^{1/2}.$$

This is the linear response of the model without further approximation. As a test, the density-matrix equation was linearized numerically for each spin symmetry; the frequencies agree to about $10^{-11}$ eV. That confirms the algebra, not the accuracy of the model for real molecules.

Since $\gamma$ is positive, $\Omega-\Delta^2$ has no negative eigenvalue for singlets. By the min–max principle, the $n$th singlet energy is not below the $n$th sorted gap. With all $W_A<0$, the $n$th triplet is not above it. If a triplet $\Omega$ acquires a negative eigenvalue, $\omega$ is imaginary: a small spin polarization grows, and the closed-shell reference is unstable.

## 6. Reading the four-atom example

Orbital 3 is the lone pair, so the pair 3→4 has gap 3.757 eV. It has no overlap with the π orbitals, hence every $q_A^{3a}$ vanishes. Its rows of $N$ are zero in both spin channels, and both energies stay at the gap.

The pair 2→4 has $\Delta=3.983$ eV and charges $(-0.331,\,0.144,\,-0.170,\,0.357)$. The potentials $\sum_B\gamma_{AB}q_B$ are $(-1.786,\,-0.652,\,0.742,\,2.793)$ eV, so
$$N^S=0.591-0.094-0.126+0.997\approx1.367\ \text{eV}.$$
For the triplet, the squared charges give
$$N^T=-0.6(0.109+0.021+0.029)-0.8(0.127)\approx-0.197\ \text{eV}.$$
Keeping this pair alone,
$$\omega_S=\sqrt{3.983^2+4(3.983)(1.367)}=6.14\ \text{eV},\qquad\omega_T=\sqrt{3.983^2-4(3.983)(0.197)}=3.57\ \text{eV}.$$
The lowest triplet of the full problem is 3.54 eV; coupling to other pairs lowers it by 0.03 eV. The full singlet list has two close values, 6.01 and 6.20 eV. In the normalized eigenvectors $F$, the pair 2→4 has weight 0.75 in the first and 0.23 in the second, and most of the remainder is 1→4. The two pairs mix, so the one-pair value describes neither state by itself.

For weak coupling, $4|N|\ll\Delta$, expanding the root gives $\omega\approx\Delta+2N$. This is also the one-pair result when $Y$ is dropped. It gives 3.59 eV for the triplet, close to 3.57 eV. For the singlet it gives 6.72 eV instead of 6.14 eV, because $4N^S=5.47$ eV exceeds the gap.

## 7. Where transition charges succeed and fail

Formaldehyde, with PBE/STO-3G orbitals at a chosen planar geometry, allows a comparison with the Coulomb integral $(ia|ia)$. For π→π* the true integral is 5.522 eV and the charge formula gives 5.525 eV, a difference of 0.05% of the true value. The formula here used the Coulomb integrals of the actual p orbitals, so the comparison says nothing about the spherical clouds or the exchange-correlation part of $\gamma$. It is also a weak test of Mulliken's approximation. With $\varphi_\pi=\alpha\chi_C+\beta\chi_O$ and $\varphi_{\pi^*}=\alpha'\chi_C+\beta'\chi_O$, the approximated product $\chi_C\chi_O$ enters with the coefficient $\alpha\beta'+\beta\alpha'$. For two equivalent centres $\alpha=\beta$ and $\alpha'=-\beta'$, so this coefficient vanishes and the formula is exact, with $|q_A|=1/(2\sqrt{1-S^2})$, slightly above $\tfrac12$ for a modest overlap $S$. In formaldehyde this coefficient is only 0.09, against magnitudes of about 0.5 for $\alpha\alpha'$ and $\beta\beta'$, so the 0.05% is not a measure of the general accuracy of the approximation. The computed $|q_A|=0.510$ would not show this by itself, because $|q_A|$ is stationary at the nonpolar limit and changes little for a slightly polar bond.

For n→π* the true integral is 0.522 eV and the charge formula gives zero. Both true integrals are specific to the minimal basis: in cc-pVDZ they fall to about 4.3 eV for π→π* and 0.39 eV for n→π*. The n orbital is even under reflection in the molecular plane and π* is odd, so all overlaps entering $q_A$ vanish. The product $\varphi_n\varphi_{\pi^*}$ still has higher multipoles on the atoms, and these interact. The exact singlet–triplet degeneracy of the lone-pair excitation in the model is thus a defect of the monopole form. Its repair requires on-site integrals beyond atomic charges.

A second failure occurs when $i$ and $a$ lie on distant fragments. Their overlap vanishes, all $q_A^{ia}$ vanish, and $\omega=\Delta_{ia}$. The attraction $-\kappa/R$ between the separated electron and hole is missing. Better transition charges cannot restore it with this kernel, since the transition density itself vanishes.

## 8. The product $\Omega v$ without four-index storage

An iterative eigensolver needs $\Omega v$, not $\Omega$. Let $C_o,C_v$ hold the occupied and empty coefficient vectors, and let $D_o=SC_o$, $D_v=SC_v$. Arrange $v$ as an occupied-by-empty matrix.

1. Scale: $u_{ia}=\sqrt{\Delta_{ia}}\,v_{ia}$.

2. Contract to atoms. Inserting the definition of $q_A^{ia}$ and summing over $a$ first,
$$p_A=\sum_{ia}q_A^{ia}u_{ia}=\tfrac12\sum_{\mu\in A}\sum_i\left[(C_o)_{\mu i}(D_vu^T)_{\mu i}+(D_o)_{\mu i}(C_vu^T)_{\mu i}\right].$$

3. Apply the kernel: $\phi_A=\sum_B\gamma_{AB}p_B$ for singlets, $\phi_A=W_Ap_A$ for triplets.

4. Expand back. With $\Phi$ diagonal and $\Phi_{\mu\mu}=\phi_A$ for $\mu\in A$,
$$g_{ia}=\sum_Aq_A^{ia}\phi_A=\tfrac12\left[C_o^T\Phi D_v+D_o^T\Phi C_v\right]_{ia}.$$

5. Return $(\Omega v)_{ia}=\Delta_{ia}^2v_{ia}+4\sqrt{\Delta_{ia}}\,g_{ia}$.

With $N_b$ basis functions, $N_o$ occupied and $N_v$ empty orbitals, steps 2 and 4 contain four matrix products of $N_bN_oN_v$ multiplications each. The work per product is cubic in system size and the storage quadratic.

A sixty-atom chain of the same kind has 61 orbitals and $31\times30=930$ pairs. The full matrix would hold $930^2=864{,}900$ numbers, and a table of all transition charges $60\times930=55{,}800$. The product needs $C$, $SC$, $\gamma$ and the gaps:
$$2(61^2)+60^2+930=11{,}972$$
numbers, 72 times fewer than the full matrix. Temporary arrays and the solver's trial vectors come on top. The subspace of 60 vectors used here itself holds 55,800 numbers, so at this size the solver dominates the memory. For a fixed number of vectors this part also grows quadratically.

The lowest singlet is found at 1.317 eV and the lowest triplet at 1.240 eV, on either side of the smallest gap, 1.267 eV. Finding three states took 343 products for singlets and 400 for triplets. The product and these lowest energies were tested against the explicitly built matrix. The smallest-gap pair has weight 0.84 in the lowest singlet and 0.97 in the lowest triplet. The shifts from this gap are 0.05 and 0.03 eV in the full problem, and 0.10 and 0.02 eV for that pair alone. All are much smaller than the one-pair shifts of 2→4 in the four-atom chain, 2.15 and 0.42 eV.

## Computed values

```
MODEL, 4 atoms; lone pair on atom 4
Coulomb constant (eV A): 14.3996
positions (A): 0.00 1.35 2.80 4.15
U (eV): 10.0 10.0 10.0 13.0 | W (eV): -0.6 -0.6 -0.6 -0.8
H0 pi diagonal (eV): 0.0 0.0 0.0 -2.0 | lone pair (eV): -3.0
H0 neighbours (eV): -3.0 -2.4 -3.0 | overlaps: 0.25 0.20 0.25
tau for each atom (1/A): 2.2223 2.2223 2.2223 2.8890
gamma row 1 (eV): 10.0000 7.8453 4.9635 3.4637
gamma row 2 (eV): 7.8453 10.0000 7.6113 5.0355
gamma row 3 (eV): 4.9635 7.6113 10.0000 8.3769
gamma row 4 (eV): 3.4637 5.0355 8.3769 13.0000
excess electrons per atom: -0.0413 0.0098 -0.1428 0.1743
orbital energies (eV): -3.5765 -2.2503 -2.0240 1.7331 6.4522
lone-pair orbital number: 3 | occupied orbitals: 3
pair 1->4: gap (eV) 5.3096; q_A (e): -0.2544 0.2217 0.2660 -0.2334
pair 1->5: gap (eV) 10.0287; q_A (e): -0.1854 0.3834 -0.3508 0.1528
pair 2->4: gap (eV) 3.9834; q_A (e): -0.3308 0.1443 -0.1704 0.3569
pair 2->5: gap (eV) 8.7025; q_A (e): -0.2388 0.2471 0.2229 -0.2312
pair 3->4: gap (eV) 3.7571; q_A (e): 0.0000 0.0000 0.0000 0.0000
pair 3->5: gap (eV) 8.4762; q_A (e): 0.0000 0.0000 0.0000 0.0000
sorted gaps (eV): 3.7571 3.9834 5.3096 8.4762 8.7025 10.0287
singlets (eV): 3.7571 6.0122 6.1995 8.4762 10.3276 10.6874
triplets (eV): 3.5382 3.7571 4.9580 8.4315 8.4762 9.6271
max deviation from linearized motion (eV): 1e-11
pair 2->4: q gamma q (eV) 1.3672; q W q (eV) -0.1975
one-pair estimate singlet, triplet (eV): 6.1361 3.5666
CHAIN, 60 atoms
orbitals: 61 | pairs: 930 | smallest gap (eV): 1.2666
numbers stored, four-index matrix: 864900
numbers stored, transition-charge table: 55800
numbers stored, product (C, SC, gamma, gaps): 11972
lowest singlets (eV): 1.3172 1.4598 1.5261 | products used: 343
lowest triplets (eV): 1.2396 1.3614 1.3871 | products used: 400
CARBON 2p, PBE/cc-pVTZ, spherical
U (eV) from orbital energies 10.507, from total energies 10.506
W (eV) from orbital energies -0.620, from total energies -0.620
FORMALDEHYDE, PBE/STO-3G orbitals; atoms C O H H
positions y,z (A): 0.00 0.00; 0.00 1.21; 0.94 -0.58; -0.94 -0.58
|q_A| pi->pi* (e): 0.5097 0.5097 0.0000 0.0000
|q_A| n->pi* (e): 0.0000 0.0000 0.0000 0.0000
(ia|ia) pi->pi* (eV): true 5.5221, monopole 5.5246
(ia|ia) n->pi* (eV): true 0.5217, monopole 0.0000
```
